**Symmetric hopping with site exclusion: linear mean and constant collective diffusion**

The program tests that the mean occupancies $\langle n_i\rangle$ obey a linear equation when the hop rates $w_{ij}$ are symmetric and site exclusion is the only interaction. On a square lattice with spacing $a$ and hop rate $\Gamma$ per neighbour, this gives $D_c=\Gamma a^2$ at every coverage $\theta$. It asserts agreement between the full master equation of an eight-site ring and the linear equation, and asserts that closure fails for unequal site energies and for neighbour repulsion. Monte Carlo runs with explicit blocking assert $D_c=\Gamma a^2$ and $D_J=\Gamma a^2(1-\theta)$ within 4.5 standard errors, and a tracer coefficient below $D_J$. Further assertions cover the thermodynamic factor, the decay of a density wave, the static estimate with interactions and the tunnelling factor. For rough parameters of hydrogen on Cu(100) at 300 K, the output gives $D_c\approx2.9\times10^{-6}$ cm²/s and a relaxation time of 9.3 ns for a 10.24 nm wave at all three coverages. In the static estimate, trial repulsions of 5 and 20 meV restore a marked dependence on coverage. Its size rests largely on the assumed rate law, in which each occupied neighbour of the starting site lowers the hop barrier by the full repulsion.

## Verification by program

```python
# Result under test: for particles that hop on a lattice with site exclusion
# only and with equal rates both ways across every bond, the mean occupancies
# obey d<n_i>/dt = sum_j w_ij (<n_j> - <n_i>) exactly.  On a square lattice the
# collective diffusion coefficient is D_c = Gamma a^2 at every coverage.
# Symbols: n_i occupancy (0 or 1), w_ij hop rate from i to j, Gamma hop rate to
# one given neighbour, a site spacing, theta mean coverage, q wave number,
# g = (neighbour repulsion)/(k T), D_J jump (summed-position) diffusion.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

rng = np.random.default_rng(20240)
coverages = (0.2, 0.5, 0.8)


def configurations(n_sites):
    states = np.arange(2 ** n_sites)
    return (states[:, None] >> np.arange(n_sites)) & 1


def generator(rate, g=0.0):
    """Master-equation matrix; occupied neighbours speed a hop by exp(g m)."""
    n_sites = len(rate)
    occ = configurations(n_sites)
    states = np.arange(len(occ))
    matrix = np.zeros((len(occ), len(occ)))
    for i in range(n_sites):
        crowd = occ @ (rate[i] > 0).astype(int)
        for j in np.flatnonzero(rate[i]):
            start = states[(occ[:, i] == 1) & (occ[:, j] == 0)]
            end = start ^ (1 << i) ^ (1 << int(j))
            hop = rate[i, j] * np.exp(g * crowd[start])
            matrix[end, start] += hop
            matrix[start, start] -= hop
    return matrix


def ring_rates(bond_rates):
    n_sites = len(bond_rates)
    rate = np.zeros((n_sites, n_sites))
    for i, value in enumerate(bond_rates):
        j = (i + 1) % n_sites
        rate[i, j] = rate[j, i] = value
    return rate


# ---- Exact master equation against the linear equation, and closure ----
n_ring = 8
occ_ring = configurations(n_ring)
symmetric = ring_rates(rng.uniform(0.5, 1.5, n_ring))
correlated = np.zeros(2 ** n_ring)
correlated[[0b00001111, 0b01010101, 0b01100011]] = 0.5, 0.3, 0.2
start_means = correlated @ occ_ring
product = np.prod(np.where(occ_ring == 1, start_means, 1 - start_means), axis=1)
assert np.allclose(product @ occ_ring, start_means)


def later_means(rate, g, distribution):
    return (expm(generator(rate, g)) @ distribution) @ occ_ring


def closure_gap(rate, g):
    return np.max(np.abs(later_means(rate, g, correlated)
                         - later_means(rate, g, product)))


linear_matrix = symmetric - np.diag(symmetric.sum(axis=1))
linear_means = expm(linear_matrix) @ start_means
master_error = np.max(np.abs(later_means(symmetric, 0, correlated) - linear_means))
assert master_error < 1e-10
assert np.max(np.abs(linear_means - start_means)) > 0.05
site_depth = rng.uniform(-1, 1, n_ring)
unequal = symmetric * np.exp(-site_depth)[:, None]
gap_symmetric = closure_gap(symmetric, 0.0)
gap_unequal = closure_gap(unequal, 0.0)
gap_interacting = closure_gap(symmetric, 0.8)
assert gap_symmetric < 1e-10
assert gap_unequal > 1e-3 and gap_interacting > 1e-3

# ---- Lattice Monte Carlo on a periodic square lattice, Gamma = a = 1 ----
side = 16
n_sites = side * side
x_site, y_site = np.divmod(np.arange(n_sites), side)
step_x = np.array([1, -1, 0, 0])
step_y = np.array([0, 0, 1, -1])
neighbour = (((x_site[:, None] + step_x) % side) * side
             + (y_site[:, None] + step_y) % side)
replicas = 2000
mc_time = 4.0
n_attempts = int(round(4 * n_sites * mc_time))


def monte_carlo(site_probability, track):
    """Random site, random direction; the hop is refused if blocked."""
    occ = (rng.random((replicas, n_sites)) < site_probability).ravel()
    dx = np.zeros(occ.size, dtype=np.int32)
    dy = np.zeros(occ.size, dtype=np.int32)
    offset = np.arange(replicas) * n_sites
    for _ in range(n_attempts):
        site = rng.integers(n_sites, size=replicas)
        way = rng.integers(4, size=replicas)
        source = offset + site
        target = offset + neighbour[site, way]
        allowed = occ[source] & ~occ[target]
        source, target = source[allowed], target[allowed]
        occ[source] = False
        occ[target] = True
        if track:
            way = way[allowed]
            dx[target] = dx[source] + step_x[way]
            dy[target] = dy[source] + step_y[way]
            dx[source] = 0
            dy[source] = 0
    shape = (replicas, n_sites)
    return occ.reshape(shape), dx.reshape(shape), dy.reshape(shape)


wave_amplitude = 0.15
wave = np.cos(2 * np.pi * x_site / side)
mode_rate = 2 * (1 - np.cos(2 * np.pi / side))
mc_rows = []
for theta in coverages:
    occ, _, _ = monte_carlo(theta + wave_amplitude * wave, False)
    amplitude = 2 * (occ @ wave) / n_sites
    mean_amp = amplitude.mean()
    amp_error = amplitude.std(ddof=1) / np.sqrt(replicas)
    d_coll = -np.log(mean_amp / wave_amplitude) / (mc_time * mode_rate)
    d_coll_err = amp_error / mean_amp / (mc_time * mode_rate)
    assert abs(d_coll - 1) < 4.5 * d_coll_err
    assert abs(d_coll - (1 - theta)) > 5 * d_coll_err

    _, dx, dy = monte_carlo(theta, True)
    norm = 4 * mc_time * theta * n_sites
    summed = (dx.sum(axis=1) ** 2.0 + dy.sum(axis=1) ** 2.0) / norm
    d_jump = summed.mean()
    d_jump_err = summed.std(ddof=1) / np.sqrt(replicas)
    assert abs(d_jump - (1 - theta)) < 4.5 * d_jump_err
    d_tracer = (dx ** 2 + dy ** 2).sum(axis=1).mean() / norm
    assert d_tracer < 0.97 * (1 - theta)

    # thermodynamic factor from counting arrangements on a large lattice
    big, h = 1.0e6, 2000.0
    filled = theta * big

    def entropy(n):
        return gammaln(big + 1) - gammaln(n + 1) - gammaln(big - n + 1)

    curvature = (entropy(filled + h) - 2 * entropy(filled)
                 + entropy(filled - h)) / h ** 2
    factor = -filled * curvature
    assert abs(factor * (1 - theta) - 1) < 1e-4  # finite-difference error
    mc_rows.append((theta, d_coll, d_coll_err, d_jump, d_jump_err,
                    d_tracer, factor))

# ---- Static estimate with neighbour repulsion, tested on a ring ----
g_test = 0.8
uniform_ring = ring_rates(np.ones(n_ring))
pairs = np.sum(occ_ring * np.roll(occ_ring, -1, axis=1), axis=1)
p_eq = np.exp(-g_test * pairs + 0.3 * occ_ring.sum(axis=1))
p_eq /= p_eq.sum()
matrix = generator(uniform_ring, g_test)
assert np.max(np.abs(matrix @ p_eq)) < 1e-12
q_ring = 2 * np.pi / n_ring
density_wave = occ_ring @ np.cos(q_ring * np.arange(n_ring))
wave_variance = p_eq @ density_wave ** 2
initial_rate = -density_wave @ matrix @ (p_eq * density_wave) / wave_variance
crowd = occ_ring[:, 1] + occ_ring[:, -1]
activity = p_eq @ (occ_ring[:, 0] * (1 - occ_ring[:, 1]) * np.exp(g_test * crowd))
static_rate = (activity * 2 * (1 - np.cos(q_ring))
               / (wave_variance / (n_ring / 2)))
assert abs(initial_rate / static_rate - 1) < 1e-10
root = np.sqrt(p_eq)
hermitian = -matrix * root[None, :] / root[:, None]
hermitian = (hermitian + hermitian.T) / 2
inverse = np.linalg.pinv(hermitian, rcond=1e-10, hermitian=True)
vector = root * density_wave
integrated_rate = wave_variance / (vector @ inverse @ vector)
memory_ratio = integrated_rate / static_rate
assert 0 < memory_ratio <= 1 + 1e-9

occ_torus = configurations(16)
grid = occ_torus.reshape(-1, 4, 4)
torus_pairs = np.sum(grid * (np.roll(grid, 1, 1) + np.roll(grid, 1, 2)), axis=(1, 2))
torus_number = occ_torus.sum(axis=1)
torus_crowd = grid[:, 1, 0] + grid[:, 3, 0] + grid[:, 0, 1] + grid[:, 0, 3]
can_hop = grid[:, 0, 0] * (1 - grid[:, 0, 1])


def static_diffusion(theta, g):
    """D/(Gamma a^2) from enumeration of a periodic 4 x 4 lattice."""
    def weights(mu):
        exponent = -g * torus_pairs + mu * torus_number
        p = np.exp(exponent - exponent.max())
        return p / p.sum()

    mu = brentq(lambda m: weights(m) @ torus_number / 16 - theta, -15, 25)
    p = weights(mu)
    variance = (p @ torus_number ** 2 - (p @ torus_number) ** 2) / 16
    return p @ (can_hop * np.exp(g * torus_crowd)) / variance


for theta in coverages:
    assert abs(static_diffusion(theta, 0.0) - 1) < 1e-8

# ---- Worked example: H atoms on Cu(100), rough typical inputs ----
spacing_nm = 0.256
barrier_ev = 0.20
attempt_hz = 1.0e13
temperature = 300.0
period_sites = 40
desorption_ev = 0.70
kt_ev = const.k * temperature / const.e
gamma = attempt_hz * np.exp(-barrier_ev / kt_ev)
d_si = gamma * (spacing_nm * 1e-9) ** 2
qa = 2 * np.pi / period_sites
decay = 4 * gamma * np.sin(qa / 2) ** 2
tau = 1 / decay
ring40 = ring_rates(np.full(period_sites, gamma))
laplacian40 = ring40 - np.diag(ring40.sum(axis=1))
profile = np.cos(qa * np.arange(period_sites))
relaxed = expm(laplacian40 * tau) @ profile
assert np.allclose(relaxed, profile * np.exp(-1), atol=1e-9)
numerical_decay = -np.log(relaxed[0]) / tau
continuum_decay = d_si * (qa / (spacing_nm * 1e-9)) ** 2
continuum_excess = continuum_decay / numerical_decay - 1
assert abs(continuum_excess / (qa ** 2 / 12) - 1) < 0.01

# tunnelling through a parabolic barrier, curvature frequency = attempt frequency
quantum_ev = const.h * attempt_hz / const.e
u = quantum_ev / kt_ev


def transmitted(energy):
    passing = 1 / (1 + np.exp(-2 * np.pi * energy / quantum_ev))
    return passing * np.exp(-energy / kt_ev) / kt_ev


tunnelling = (quad(transmitted, -barrier_ev, 0, epsabs=1e-11)[0]
              + quad(transmitted, 0, 40 * kt_ev, epsabs=1e-11)[0])
assert abs(tunnelling / ((u / 2) / np.sin(u / 2)) - 1) < 1e-6
crossover = const.h * attempt_hz / (2 * np.pi * const.k)
pair_desorption = attempt_hz * np.exp(-desorption_ev / kt_ev)
loss_bound = 4 * pair_desorption * tau

print("TESTS ON AN 8-SITE RING (time 1 in units of 1/mean rate)")
print(f"master vs linear equation, max error: {master_error:.1e}")
print(f"closure gap, symmetric rates: {gap_symmetric:.1e}")
print(f"closure gap, unequal site energies: {gap_unequal:.4f}")
print(f"closure gap, repulsion 0.8 kT: {gap_interacting:.4f}")
print(f"integrated/static rate, repulsion 0.8 kT: {memory_ratio:.4f}")
print("MONTE CARLO, D in units of Gamma a^2")
print(f"lattice {side} x {side}, replicas {replicas}, Gamma t = {mc_time:.1f}")
for row in mc_rows:
    print(f"theta {row[0]:.1f}: collective D {row[1]:.3f} +- {row[2]:.3f}")
    print(f"  jump D {row[3]:.3f} +- {row[4]:.3f}, thermodynamic factor {row[6]:.3f}")
    print(f"  product {row[3] * row[6]:.3f}, tracer D over this time {row[5]:.3f}")
print("EXAMPLE: H on Cu(100), rough inputs")
print(f"site spacing {spacing_nm:.3f} nm, barrier {barrier_ev:.2f} eV")
print(f"attempt frequency {attempt_hz:.1e} 1/s, T {temperature:.0f} K")
print(f"kT {kt_ev:.5f} eV, barrier/kT {barrier_ev / kt_ev:.2f}")
print(f"Gamma {gamma * 1e-9:.3f} 1/ns")
print(f"D_c {d_si * 1e4:.3e} cm2/s = {d_si:.3e} m2/s")
print(f"period {period_sites} sites = {period_sites * spacing_nm:.2f} nm")
print(f"wave amplitude {wave_amplitude:.2f}, q a {qa:.5f}")
print(f"relaxation time, all coverages {tau * 1e9:.3f} ns")
for theta in coverages:
    left = theta
    right = theta + wave_amplitude * np.cos(np.pi / 2 + qa)
    forward = gamma * left * (1 - right) * 1e-9
    reverse = gamma * right * (1 - left) * 1e-9
    print(f"theta {theta:.1f}: wrong time with blocking factor "
          f"{tau * 1e9 / (1 - theta):.2f} ns")
    print(f"  steepest bond: occupancies {left:.4f}, {right:.4f}")
    print(f"  forward {forward:.4f}, reverse {reverse:.4f}, "
          f"net {forward - reverse:.4f} 1/ns")
print("NEGLECTED EFFECTS")
for repulsion_mev in (5.0, 20.0):
    values = [static_diffusion(t, repulsion_mev * 1e-3 / kt_ev) for t in coverages]
    print(f"repulsion {repulsion_mev:.0f} meV: static D/(Gamma a^2) at 0.2, 0.5, 0.8: "
          + ", ".join(f"{v:.2f}" for v in values))
print(f"tunnelling factor on Gamma {tunnelling:.3f}")
print(f"tunnelling crossover temperature {crossover:.0f} K")
print(f"desorption barrier {desorption_ev:.2f} eV, pair rate {pair_desorption:.1f} 1/s")
print(f"bound on fraction desorbed in one relaxation time {loss_bound:.1e}")
print(f"continuum decay rate too high by {100 * continuum_excess:.3f} %")
print("PASS")
```

It prints:

```
TESTS ON AN 8-SITE RING (time 1 in units of 1/mean rate)
master vs linear equation, max error: 2.2e-16
closure gap, symmetric rates: 2.2e-16
closure gap, unequal site energies: 0.0496
closure gap, repulsion 0.8 kT: 0.0249
integrated/static rate, repulsion 0.8 kT: 0.9083
MONTE CARLO, D in units of Gamma a^2
lattice 16 x 16, replicas 2000, Gamma t = 4.0
theta 0.2: collective D 1.003 +- 0.015
  jump D 0.783 +- 0.018, thermodynamic factor 1.250
  product 0.979, tracer D over this time 0.723
theta 0.5: collective D 1.016 +- 0.020
  jump D 0.489 +- 0.011, thermodynamic factor 2.000
  product 0.977, tracer D over this time 0.379
theta 0.8: collective D 1.001 +- 0.016
  jump D 0.193 +- 0.004, thermodynamic factor 5.000
  product 0.963, tracer D over this time 0.124
EXAMPLE: H on Cu(100), rough inputs
site spacing 0.256 nm, barrier 0.20 eV
attempt frequency 1.0e+13 1/s, T 300 K
kT 0.02585 eV, barrier/kT 7.74
Gamma 4.367 1/ns
D_c 2.862e-06 cm2/s = 2.862e-10 m2/s
period 40 sites = 10.24 nm
wave amplitude 0.15, q a 0.15708
relaxation time, all coverages 9.300 ns
theta 0.2: wrong time with blocking factor 11.63 ns
  steepest bond: occupancies 0.2000, 0.1765
  forward 0.7192, reverse 0.6167, net 0.1025 1/ns
theta 0.5: wrong time with blocking factor 18.60 ns
  steepest bond: occupancies 0.5000, 0.4765
  forward 1.1429, reverse 1.0404, net 0.1025 1/ns
theta 0.8: wrong time with blocking factor 46.50 ns
  steepest bond: occupancies 0.8000, 0.7765
  forward 0.7806, reverse 0.6782, net 0.1025 1/ns
NEGLECTED EFFECTS
repulsion 5 meV: static D/(Gamma a^2) at 0.2, 0.5, 0.8: 1.29, 1.69, 1.85
repulsion 20 meV: static D/(Gamma a^2) at 0.2, 0.5, 0.8: 2.36, 7.26, 11.10
tunnelling factor on Gamma 1.115
tunnelling crossover temperature 76 K
desorption barrier 0.70 eV, pair rate 17.4 1/s
bound on fraction desorbed in one relaxation time 6.5e-07
continuum decay rate too high by 0.206 %
PASS
```
